\section*{Chemical potentials that minimize the formation energy of aluminium in SiC}

\section{The question}

Aluminium on a silicon site makes silicon carbide p-type. To put it there, the crystal must give up a silicon atom and take in an aluminium atom. The energy cost therefore depends on the surroundings: an environment poor in silicon accepts the released atom readily, and one rich in aluminium supplies the dopant cheaply. Neither condition can be pushed without limit. Too little silicon decomposes the crystal or deposits carbon, and too much aluminium precipitates metal or aluminium carbide, Al$_4$C$_3$. Which permitted environment makes the dopant cheapest?

Let $E[\mathrm{Al}^q]$ be the energy of a large SiC cell containing the dopant in charge state $q$, with finite-size corrections included, and $E[\mathrm{bulk}]$ that of the same cell without it. The formation energy is
\begin{equation}
E_f^q=E[\mathrm{Al}^q]-E[\mathrm{bulk}]+\mu_{\rm Si}-\mu_{\rm Al}+q(E_V+E_F).
\label{def}
\end{equation}
The released silicon atom adds $\mu_{\rm Si}$; the aluminium atom taken from its reservoir subtracts $\mu_{\rm Al}$. The Fermi level $E_F$ is measured from the valence-band edge $E_V$.

Let $e_i$ be the energy per atom of solid Si, graphite or solid Al, and define
\begin{equation}
x=\mu_{\rm Si}-e_{\rm Si},\qquad c=\mu_{\rm C}-e_{\rm C},\qquad a=\mu_{\rm Al}-e_{\rm Al}.
\end{equation}
With $D=E[\mathrm{Al}^0]-E[\mathrm{bulk}]$ and $E_0=D+e_{\rm Si}-e_{\rm Al}$, the neutral formation energy is
\begin{equation}
E_f^0=D+(e_{\rm Si}+x)-(e_{\rm Al}+a)=E_0+F,\qquad F=x-a.
\end{equation}
The acceptor level $\varepsilon$ is the Fermi level at which the neutral and negative states cost the same. Since $E_f^-$ falls with unit slope in $E_F$,
\begin{equation}
E_f^-=E_0+F+\varepsilon-E_F .
\label{charged}
\end{equation}
At fixed $E_F$, both charge states have their minimum where $F$ is smallest.

\section{Which potentials are allowed}

Suppose a phase has energy $E_p$ per formula unit and contains $n_i$ atoms of element $i$. Making one unit from the reservoirs costs $E_p-\sum_i n_i\mu_i$. If this is negative, the phase precipitates; if it is zero, the phase coexists with the reservoirs. Subtracting $\sum_i n_ie_i$ from both energies turns the stability condition into
\begin{equation}
\sum_i n_i(\mu_i-e_i)\le \Delta H_p ,
\end{equation}
where $\Delta H_p$ is the formation energy from the elements. Let $H<0$ be this energy for SiC and $K$ that for one seven-atom unit Al$_4$C$_3$. The crystal is present, so its condition is an equality:
\begin{equation}
x+c=H,\qquad x\le0,\quad c\le0,\quad a\le0,\quad 4a+3c\le K.
\label{constraints}
\end{equation}
These are zero-temperature energies for now. At finite temperature the same derivation holds with free energies. The dopant is assumed so dilute that it does not alter the host's condition.

\section{The small problem by hand}

Take $H=-0.7$ eV, $K=-2.2$ eV and $E_0=1.5$ eV. The first two are rough values for the real compounds; $E_0$ is a chosen value, not a computed property of SiC.

The equality gives $c=-0.7-x$ (in eV). Since $c\le0$, we need $x\ge-0.7$, and since silicon must not precipitate, $x\le0$. The carbide condition becomes
\begin{align}
4a&\le-2.2-3(-0.7-x)=-0.1+3x,\\
a&\le-0.025+0.75x.
\end{align}
For $x\le0$ the right side is already negative, so the carbide limits aluminium before the metal does. At given $x$, the smallest $x-a$ uses the largest allowed $a$:
\begin{equation}
F(x)=x-(-0.025+0.75x)=0.025+0.25x .
\end{equation}
This increases with $x$, so the minimum lies at the carbon-rich end:
\begin{equation}
x=-0.70,\qquad c=0,\qquad a=-0.55,\qquad F=-0.15\ \text{eV}.
\end{equation}
The neutral formation energy there is $1.50-0.15=1.35$ eV. At the silicon-rich end, $x=0$ and $a=-0.025$ eV, which gives $1.525$ eV.

The difference is $0.175$ eV although the silicon potential changes by $0.7$ eV. Moving toward carbon-rich conditions makes silicon easier to remove, but it also stabilizes aluminium carbide and forces $\mu_{\rm Al}$ down. Three quarters of the gain is lost in this way.

\section{A proof that covers all allowed points}

The result can be certified without scanning $x$. Combine the constraints so that their left sides reproduce the objective:
\begin{align}
(x+c)-\tfrac14(4a+3c)-\tfrac14c
&=x+c-a-\tfrac34c-\tfrac14c\nonumber\\
&=x-a .
\end{align}
The first bracket equals $H$. The second is at most $K$, so minus one quarter of it is at least $-K/4$. Since $c\le0$, the last term is at least zero. Hence
\begin{equation}
F\ge H-\frac K4 .
\label{bound}
\end{equation}
Equality requires $c=0$ and $4a+3c=K$, so the candidate is
\begin{equation}
x=H,\qquad c=0,\qquad a=K/4 .
\label{corner}
\end{equation}
It satisfies all constraints when $H<0$ and $K\le0$, and is then the unique minimizer. SiC, graphite and Al$_4$C$_3$ coexist there.

If $K>0$, Al$_4$C$_3$ is unstable against its elements and \eqref{corner} would violate $a\le0$. A different combination then settles the matter:
\begin{equation}
x-a=(x+c)-c-a\ge H .
\end{equation}
Equality holds at $x=H$, $c=a=0$, which is allowed because $4a+3c=0<K$. Both cases are contained in
\begin{equation}
F_{\min}=H-\min(0,K/4).
\end{equation}
A numerical linear-programming solution agreed with this formula to rounding error in 60 random cases, with $H$ between $-1.5$ and $-0.1$ eV and $K$ between $-5$ and $1$ eV.

There is a minimum but no maximum. As the aluminium supply vanishes, $a\to-\infty$ and $F\to+\infty$. A quoted ``silicon-rich formation energy'' therefore needs a statement about aluminium; here it means the largest $a$ allowed at $x=0$.

\section{The proof as a chemical reaction}

The coefficients in the proof describe the cheapest exchange:
\begin{equation}
\text{bulk cell}+\tfrac14\mathrm{Al_4C_3}+\tfrac14\mathrm C
\longrightarrow \text{doped cell}+\mathrm{SiC}.
\end{equation}
One quarter of a carbide unit supplies one Al and three quarters of a C atom. Graphite supplies the remaining quarter, and the carbon binds the released silicon as new SiC. The reaction energy is
\begin{align}
\Delta E&=D+E_{\rm SiC}-\tfrac14E_{\rm Al_4C_3}-\tfrac14e_{\rm C}\nonumber\\
&=D+(e_{\rm Si}+e_{\rm C}+H)
-\tfrac14(4e_{\rm Al}+3e_{\rm C}+K)-\tfrac14e_{\rm C}\nonumber\\
&=D+e_{\rm Si}-e_{\rm Al}+H-\tfrac K4=E_0+F_{\min}.
\end{align}
The first line contains no energy of elemental silicon or aluminium. An error in either reference thus cancels from the final formation energy, provided the same corner stays optimal. Lowering $e_{\rm Si}$ by 0.1 eV and $e_{\rm Al}$ by 0.2 eV, with the compound and defect energies held fixed, left the result at 1.35 eV. Lowering $e_{\rm Al}$ alone by 0.7 eV changes $K$ to $-2.2+4(0.7)=0.6$ eV. Aluminium metal then becomes the limiting phase, the cancellation ends, and the formation energy rises to 1.50 eV.

\section{The general linear program}

Collect the potentials in a vector $\boldsymbol\mu$. Let $\mathbf g$ hold the atoms released minus the atoms taken in, $\mathbf s$ the host composition, and each row of $A$ the composition of a competitor. With phase energies $\mathbf b$, the task is
\begin{equation}
\min_{\boldsymbol\mu}\ \mathbf g\cdot\boldsymbol\mu
\quad\text{subject to}\quad
\mathbf s\cdot\boldsymbol\mu=h,\qquad A\boldsymbol\mu\le\mathbf b .
\end{equation}
In the order Si, C, Al, and with relative potentials,
\begin{equation}
\mathbf g=\begin{pmatrix}1\\0\\-1\end{pmatrix},\quad
\mathbf s=\begin{pmatrix}1\\1\\0\end{pmatrix},\quad
A=\begin{pmatrix}1&0&0\\0&1&0\\0&0&1\\0&3&4\end{pmatrix},\quad
\mathbf b=\begin{pmatrix}0\\0\\0\\K\end{pmatrix},
\end{equation}
and $h=H$. The potentials must be declared free in sign, because the allowed values are negative.

Now seek a number $z$ and nonnegative multipliers $\mathbf y$ such that $\mathbf g=z\mathbf s-A^{T}\mathbf y$. For every allowed $\boldsymbol\mu$,
\begin{equation}
\mathbf g\cdot\boldsymbol\mu
=zh-\mathbf y\cdot A\boldsymbol\mu
\ge zh-\mathbf y\cdot\mathbf b .
\label{dual}
\end{equation}
The inequality uses $\mathbf y\ge0$. If an allowed point attains the right side, it is optimal. In our problem $z=1$ and $\mathbf y=(0,\tfrac14,0,\tfrac14)$, which reproduces \eqref{bound}.

The calculation proceeds as follows.
\begin{enumerate}
\item Compute the host, competitors and defect at one consistent level of theory.
\item Enter the host as an equality and each competitor as an inequality.
\item Minimize $\mathbf g\cdot\boldsymbol\mu$. An infeasible problem means that the host is unstable against the listed phases. An unbounded one means that a limiting phase is missing from the list: here either graphite, without which $x$ can fall indefinitely, or every phase containing aluminium.
\item Read off the active constraints and multipliers, write the corresponding reaction, and verify \eqref{dual}.
\item Add omitted phases and repeat.
\end{enumerate}

The multipliers also give sensitivities. While the same corner is optimal, raising $H$ by 0.1 eV raises $F_{\min}$ by 0.1 eV, whereas raising $K$ by 0.1 eV lowers it by 0.025 eV. Raising the ceiling on $c$ by 0.1 eV, with $H$ and $K$ fixed, also lowers it by 0.025 eV. Finite changes of $H$ and $K$ and the solver's multiplier for carbon gave the coefficients $1$, $-\tfrac14$ and $-\tfrac14$.

An independent check avoids the stability inequalities and works with nonnegative amounts of the phases instead. For given numbers of atoms, find the mixture of Si, C, Al, SiC and Al$_4$C$_3$ with the lowest energy, then replace a little Al by Si. The energy change per atom is $\mu_{\rm Si}-\mu_{\rm Al}$. Consider compositions with 1 Si, $1+u$ C and $v$ Al. With the present $H$ and $K$, all Al is bound as carbide. This takes $3v/4$ carbon, so graphite is left over when $u>3v/4$ and silicon when $u<3v/4$. Of 60 sampled compositions, the 28 with leftover graphite gave $F=-0.15$ eV and the 32 with leftover silicon gave $0.025$ eV, the two ends found by hand.

\section{When the silicon-rich limit changes}

For general $H$ and $K$, insert $c=H-x$ into the carbide condition. The largest aluminium potential gives
\begin{equation}
F(x)=x-\min\left[0,\frac{K-3H+3x}{4}\right],\qquad H\le x\le0 .
\end{equation}
The slope is $1-\tfrac34=\tfrac14$ where the carbide limits aluminium and $1$ where the metal does. The two limits meet when $K-3H+3x=0$, or
\begin{equation}
x_*=H-K/3 .
\end{equation}

With $K=-2.2$ eV, $x_*$ is positive and lies outside the window. With $K=-2.0$ eV it is $-0.033$ eV, so metal takes over near the silicon-rich end. The end values of $F$ are then $-0.20$ and $0.00$ eV. The deciding quantity is the energy $K-3H$ of
\begin{equation}
4\mathrm{Al}+3\mathrm{SiC}\longrightarrow\mathrm{Al_4C_3}+3\mathrm{Si},
\end{equation}
which changes from $-0.1$ to $+0.1$ eV. Rough inputs cannot settle this sign. They do settle the carbon-rich minimum within the four-competitor model, which needs only $H<0$. For $K<0$ the carbide is what limits aluminium there.

\section{Phases missing from the list}

The Al--Si--C system also contains ternary carbides. Let Al$_4$SiC$_4$ be more stable than Al$_4$C$_3$ plus SiC by $\delta$ per formula unit. Its condition is
\begin{equation}
4a+x+4c\le H+K-\delta .
\end{equation}
Subtracting $x+c=H$ leaves $4a+3c\le K-\delta$. This is the old carbide condition with $K$ replaced by $K-\delta$, so the minimum stays carbon-rich and, for $K\le0$, rises by $\delta/4$. A trial value $\delta=0.10$ eV raises it by 0.025 eV.

At growth temperature, silicon and aluminium can also form a melt. In an ideal melt with fractions $w_i$, the energy per atom relative to the reservoirs is $\sum_iw_i(g_i+kT\ln w_i-\Delta\mu_i)$. Here $g_i$ is the free energy of the pure liquid relative to the solid, and $\Delta\mu_i$ is $x$ or $a$. Minimizing at $\sum_iw_i=1$ gives $w_i\propto e^{(\Delta\mu_i-g_i)/kT}$ and the minimum value $-kT\ln Q$, with
\begin{equation}
Q=e^{(x-g_{\rm Si})/kT}+e^{(a-g_{\rm Al})/kT}.
\end{equation}
Melt forms when $Q>1$.

Take $T=1900$ K, so $kT=0.164$ eV, and estimate $g_i=-S_i(T-T_i)$ from rough melting entropies of $3.6k$ and $1.4k$ and melting temperatures of 1700 and 930 K for Si and Al. At the optimum $Q=0.09$, so no melt forms. At the former silicon-rich end $Q=3.2$, so that point is not allowed. Along the carbide limit the melt appears at $x=-0.22$ eV, where $F=-0.03$ eV. The range of $F$ along this limit shrinks from 0.175 to about 0.12 eV. This estimate leaves out dissolved carbon, non-ideal mixing and the temperature dependence of $H$ and $K$. The last can matter: with trial values $H=-0.60$ and $K=-1.60$ eV, the melt edge moves to $x=-0.29$ eV and the range of $F$ shrinks to about 0.08 eV, while the optimum stays carbon-rich and free of melt.

\section{From energy to aluminium concentration}

During growth $E_F$ is not fixed; the dopant helps to determine it. Let Al be the only charged defect. Neutrality requires
\begin{equation}
N_ve^{-E_F/kT}-N_ce^{-(E_g-E_F)/kT}
=N_se^{-(E_0+F+\varepsilon-E_F)/kT},
\label{neutral}
\end{equation}
where $N_s$ is the density of silicon sites, $N_v$ and $N_c$ are the effective band densities, and $E_g$ is the gap. The left side decreases with $E_F$ and the right side increases. Raising $F$ lowers the right side, so the crossing moves to larger $E_F$ and a smaller ionized concentration $N^-$. Since $E_f^-=-kT\ln(N^-/N_s)$, the charged formation energy rises too. The same corner therefore remains optimal.

When electrons are negligible, $N^-=N_ve^{-E_F/kT}$. Multiplying this by the right side of \eqref{neutral} eliminates $E_F$:
\begin{equation}
(N^-)^2=N_vN_s\,e^{-(E_0+F+\varepsilon)/kT}.
\end{equation}
Thus $N^-$ varies as $e^{-F/2kT}$. The neutral concentration, $N^0=4N_se^{-(E_0+F)/kT}$ with an assumed degeneracy of 4 for the bound hole, varies as $e^{-F/kT}$. The response of $N^-$ is weaker because each added acceptor lowers $E_F$ and makes the next one dearer.

Use $N_s=4.8\times10^{22}$ cm$^{-3}$, $N_v=4.0\times10^{20}$ cm$^{-3}$, $\varepsilon=0.20$ eV and a hot gap of 2.6 eV. At the optimum, $E_0+F+\varepsilon=1.55$ eV and
\begin{equation}
N^-=\sqrt{(4.0\times10^{20})(4.8\times10^{22})e^{-1.55/0.1637}}
\approx3.8\times10^{19}\ \text{cm}^{-3}.
\end{equation}
The Fermi level is $kT\ln(N_v/N^-)=0.38$ eV, so $E_f^-=1.55-0.38=1.17$ eV. The neutral concentration is $5.0\times10^{19}$ cm$^{-3}$. It exceeds the ionized one, despite the higher energy, because of the degeneracy: $N^0/N^-=4e^{-(E_F-\varepsilon)/kT}\approx1.3$.

At the same temperature, the original silicon-rich end would have 1.7 times less ionized and 2.9 times less neutral Al. At the melt edge, the energy difference of 0.12 eV gives factors of about 1.4 and 2.1.

\section{Reading the result for real SiC}

The temperature and band parameters are in the rough regime of 4H-SiC epitaxy, but $H$ and $K$ are low-temperature values; the free energies that replace them during growth can differ by several tenths of an eV. The total of about $9\times10^{19}$ cm$^{-3}$ is a plausible size for heavy p-type doping, but it follows from the chosen $E_0$ and is not a prediction. Nor is $N^-$ at 1900 K the hole density of a cooled device. With all this Al frozen in and the level kept at 0.20 eV, classical statistics with $N_v=2.5\times10^{19}$ cm$^{-3}$ and the same degeneracy of 4 give only about $5\times10^{17}$ holes per cm$^3$ at 300 K; a level of 0.10 eV would give about $3\times10^{18}$. Real epitaxy need not satisfy the assumption that Al reaches its carbide limit, because the gas supply may hold it lower. If $a$ is 0.2 eV below that limit at $c=0$, then $F$ rises by 0.2 eV, $N^-$ falls to $e^{-0.2/2kT}\approx0.54$ of its value and $N^0$ to $0.29$. Growth kinetics can move the result further and are outside this model.

This also qualifies the advice to grow carbon-rich. At fixed $a$, carbon-rich conditions lower $F$ with unit slope in $x$; along the carbide limit the slope is one quarter. Both statements assume equilibrium at fixed temperature.

Several omissions can be sized at the optimum. Classical statistics overestimate the hole density by about 3\% relative to Fermi--Dirac statistics at the same $E_F$. Aluminium fills 0.2\% of silicon sites, which supports the dilute formula as far as site filling is concerned; interactions between the charges matter more. A Debye estimate with relative permittivity 10 and screening by holes alone, iterated to a self-consistent hole density, lowers the energy of each charge by about 0.06 eV and raises $N^-$ by about 40\%. This gives only the order of magnitude, because the screening length of 1.3 nm is shorter than the thermal wavelength of a hole, 1.7 nm for the free-electron mass. If the ionized acceptors are allowed to screen as well, the same estimate gives about 0.09 eV, 70\% and a length of 0.8 nm. Doubly positive carbon vacancies, with a trial neutral energy of 5.0 eV at $c=0$ and a $(2+/0)$ level at 1.7 eV, compensate 0.1\% of the ionized Al. At the original silicon-rich end they compensate about 6\%, since lower $c$ makes a vacancy cheaper. These vacancy figures use the Fermi level found without vacancies; solving neutrality with them lowers the 6\% to about 5\%. Compensation raises $E_F$ and so draws in more ionized Al. With a trial vacancy energy of 4.0 eV instead of 5.0 eV, $N^-$ is largest at the original silicon-rich end, although the total Al content is still largest at the carbon-rich corner.

Vibrations can matter more. Each $k$ of reaction entropy, a trial amount here, lowers the formation free energy by $kT=0.164$ eV, nearly the whole difference between the two original ends. If it is the same for both charge states, it multiplies $N^0$ by $e\approx2.7$ and $N^-$ by $\sqrt e\approx1.6$. A quantitative solubility therefore needs vibrational free energies of the defect and of the coexisting phases, as well as a converged $E_0$. The numerical output below lists the main inputs and results.

\section*{Calculated quantities}
\begin{verbatim}
Input H(SiC): -0.70 eV/formula
Input K(Al4C3): -2.20 eV/formula
Input E0: 1.50 eV
Optimum potential Si: -0.7000 eV
Optimum potential C: 0.0000 eV
Optimum potential Al: -0.5500 eV
Minimum x-a: -0.1500 eV
Minimum neutral formation energy: 1.3500 eV
Si-rich Al potential: -0.0250 eV
Si-rich x-a: 0.0250 eV
Si-rich neutral formation energy: 1.5250 eV
Si-rich minus C-rich: 0.1750 eV
Sensitivities to H, K, C bound: 1.000, -0.250, -0.250
Largest LP-formula difference, 60 cases: 1.7e-15 eV
Hull compositions C-rich, Si-rich: 28, 32
Mean hull x-a C-rich, Si-rich: -0.1500, 0.0250 eV
Second-case K: -2.00 eV/formula
Second-case switch x: -0.0333 eV
Second-case slopes: 0.250, 1.000
Second-case x-a C-rich, Si-rich: -0.2000, 0.0000 eV
Reference shifts Si, Al: -0.1, -0.2 eV
Formation energy after reference shifts: 1.3500 eV
Formation energy after Al shift -0.7 eV: 1.5000 eV
Trial ternary stability: 0.10 eV/formula
Ternary shift of minimum: 0.0250 eV
Temperature: 1900 K
Thermal energy; shift per k_B entropy: 0.1637 eV
Melting entropies Si, Al: [3.6 1.4] k_B
Melting temperatures Si, Al: [1700.  930.] K
Melt activity sum C-rich, Si-rich: 0.091, 3.215
Melt-edge x, a, x-a: -0.2241, -0.1931, -0.0310 eV
Site density: 4.80e+22 cm^-3
Acceptor level, hot gap: 0.20, 2.60 eV
Neutral acceptor degeneracy: 4
Band densities Nv, Nc: 3.985e+20, 2.710e+20 cm^-3
C-rich E_F, charged formation energy: 0.3828, 1.1672 eV
C-rich charged, neutral Al: 3.847e+19, 5.040e+19 cm^-3
Si-rich E_F, charged formation energy: 0.4703, 1.2547 eV
Si-rich charged, neutral Al: 2.254e+19, 1.731e+19 cm^-3
C/Si-rich ratios charged, neutral: 1.706, 2.912
Boltzmann hole-density excess: 3.35 %
C-rich Al site fraction: 1.851e-03
Vacancy neutral energy, (2+/0) level: 5.0, 1.7 eV
Vacancies C-rich, Si-rich: 2.55e+16, 6.30e+17 cm^-3
Compensation C-rich, Si-rich: 0.133, 5.59 %
\end{verbatim}
